Substrate steps and antiphase boundaries in GaAs on Si(001)

**Problem**

GaAs is grown on a Si(001) surface that consists of flat terraces separated by steps. The first complete film layer is As on every terrace. Above each terrace the layers then alternate: As, Ga, As, Ga, and so on. The film atoms occupy the sites that continue the diamond structure of the substrate. An antiphase boundary is a surface inside the film across which like atoms are bonded, As to As or Ga to Ga.

(a) Does a step one atomic layer high generate an antiphase boundary? Does a step two layers high?

(b) How many like-atom bonds per unit area does such a boundary contain if it is a vertical (110) plane, and if it is a {111} plane that cuts one bond per atom?

(c) Compare a wafer with a miscut of 0.1° and single-layer steps with a wafer with a miscut of 4.0° and double-layer steps. What happens on the second wafer if 1% of the double steps are split into two single steps, or if 1% of its terraces start with the wrong species?

**A tempting solution**

Every terrace receives As first, and the same sequence follows everywhere. The film on the upper terrace is therefore the film on the lower terrace, lifted by the height of the step. Lifting a crystal does not change which atom is bonded to which. The two parts are the same crystal, they join without error, and neither kind of step generates an antiphase boundary.

**Where it fails**

The argument compares layers with the same number, counted from each terrace. Bonds do not know these numbers. They join atoms at neighbouring heights, and height must be measured from one common level. Let z be the height in atomic layers, with z = 0 the top Si layer of the lower terrace. The columns then read, for z = 1 to 6:

lower terrace: As Ga As Ga As Ga
above a single step: Si As Ga As Ga As
above a double step: Si Si As Ga As Ga

Beside a single step, every film layer that is As on one side is Ga on the other. Beside a double step the film layers agree.

The fault lies in the claim that a lifted film must join the other film without error. A lift joins the two parts without error only if it is a translation of the crystal itself. To see which lifts qualify, the sites are needed explicitly.

**The sites and their bonds**

Measure x, y and z in units of a/4, where a is the cubic lattice parameter. Diamond consists of two face-centred cubic sublattices:

even sites: x, y, z all even, and x + y + z a multiple of 4
odd sites: the even sites shifted by (1, 1, 1)

The height alone tells the sublattice: z is even on the first and odd on the second. The four bonds of an even site are

(1, 1, 1), (1, −1, −1), (−1, 1, −1), (−1, −1, 1),

and those of an odd site are the negatives of these. Every bond therefore changes z by +1 or −1 and joins the two sublattices.

A double step can be climbed by (2, 0, 2). This vector has even components with sum 4, so it is a translation of each sublattice. The film on the upper terrace is then the film on the lower one, moved by a lattice vector, and here the tempting argument is right.

A single step needs a displacement with an odd z component, which must carry even sites to odd ones. It therefore has the form (1, 1, 1) + f, with f a vector of the even sublattice. Applied to the odd site (1, 1, 1), it gives (2, 2, 2) + f. The components are even, but their sum is 6 plus a multiple of 4, so this is not a site. No translation climbs a single step. One operation that does climb it is a quarter turn about [001] followed by a shift:

(x, y, z) → (−y + 1, x + 1, z + 1).

An even site goes to (1, 1, 1) + (−y, x, z). The last vector has even components with sum x + y + z − 2y, a multiple of 4 because y is even, so the image is an odd site. An odd site (1 + e₁, 1 + e₂, 1 + e₃), with (e₁, e₂, e₃) an even site, goes to (−e₂, 2 + e₁, 2 + e₃). Its components are even and their sum is e₁ + e₂ + e₃ − 2e₂ + 4, a multiple of 4, so the image is an even site. The film above a single step is thus lifted and also turned by 90°, which the tempting solution overlooked.

**Solution of (a)**

Give each film atom a sign σ = +1 for As and σ = −1 for Ga. If the top Si layer of its terrace is at height h, the growth sequence says

σ = (−1)^(z − h − 1),

which gives As at z = h + 1, as required. Let p = (−1)^z be the sign of the sublattice. The product of the two signs tells which species sits on which sublattice:

η = σp = (−1)^(2z − h − 1) = −(−1)^h.

The height z has dropped out, because 2z is even. The assignment is fixed when the first layer is laid down and stays the same however thick the film becomes.

Now take two bonded film atoms, one belonging to a terrace at h and the other to a terrace at h′ = h + m. Since p² = 1, σ = ηp. A bond joins opposite sublattices, so pp′ = −1. Hence

σσ′ = ηη′pp′ = −ηη′ = −(−1)^(h + h′) = −(−1)^m.

The last equality holds because h + h′ = 2h + m. Like atoms have σσ′ = +1, which requires m to be odd. So for m = 1 every bond between the two parts of the film joins like atoms, and the step generates an antiphase boundary. For m = 2 every such bond joins Ga to As, and there is no boundary.

The shape of the surface on which the two parts meet was never used. In a model film with a randomly rough meeting surface, 440 of 440 crossing bonds were like-atom bonds for m = 1, and 0 of 428 for m = 2.

Nor can a local rearrangement of atoms on these sites remove the boundary. Define η for each atom from its actual species and sublattice. Then σσ′ = −ηη′ holds for any bond: η keeps its sign across a Ga–As bond and changes it across a like-atom bond. A path of bonds from a region with η = +1 to one with η = −1 must contain an odd number of like-atom bonds, hence at least one. The boundary can be moved, but while both regions exist it separates them.

The condition of a fixed first species is essential. Let s = +1 if a terrace starts with As and s = −1 if it starts with Ga. Then η = −s(−1)^h, and the result becomes

σσ′ = −ss′(−1)^m.

If the two terraces start with opposite species, ss′ = −1 and the roles are exchanged: the single step is harmless and the double step generates the boundary.

The name "antiphase" suggests two crystals that differ by a translation. As shown above, no translation exchanges the sublattices. The inversion r → (1, 1, 1) − r does exchange them, so the two parts are strictly inversion domains.

**Solution of (b)**

Diamond has 8 atoms in the volume a³. Its (110) layers are a/(2√2) apart, so each contains

(8/a³) · a/(2√2) = 2√2/a²

atoms per unit area. The advance of a bond along [110] is proportional to the sum of its x and y components. For the four bonds of an even site these sums are 2, 0, 0 and −2, and for an odd site they are the negatives. Each atom thus has one bond to the next layer, one to the previous layer and two within its own layer. A vertical (110) boundary therefore cuts 2√2/a² bonds per unit area. Taking a = 0.565 nm for GaAs as an input, this is

2.828/(0.565 nm)² = 8.86 nm⁻².

The two bonds within the layer lead to the other sublattice, so each layer holds both sublattices in equal numbers. Half of the cut bonds are As–As and half are Ga–Ga.

A {111} layer of one sublattice has a density given by 4 atoms per a³ and a layer spacing of a/√3:

(4/a³) · a/√3 = 4/(√3a²) = 7.23 nm⁻².

If the boundary cuts one bond per atom, this is also the density of like-atom bonds. The atoms whose bonds are cut all belong to one sublattice on each side of the boundary, so all these bonds are of one kind. Such a boundary has an excess of one element, whereas the vertical one is balanced.

**Where the boundary goes: one growth rule**

The result of (a) says that a boundary starts at a single step, not which way it runs. A simple rule gives one possible answer. Supply As and Ga in alternate pulses, and let a site fill when both atoms below it were present before the pulse.

Take a single step running along [1−10], with the upper terrace on the side of larger x + y. At a given height, the film of the upper terrace is one pulse ahead. Where a site rests on one atom from each domain, it must wait for the later one, and so it receives the species of the lower terrace's film. The upper domain loses a width a/(2√2) whenever the two supporting atoms lie side by side along [110]. By the bond list this happens above even layers, so once per height a/2. The boundary leans over the upper terrace at an angle θ to the surface, with

tan θ = (a/2)/(a/(2√2)) = √2, θ = 54.74°,

which is a {111} plane.

The cut bonds start from atoms of the upper domain at even z. With h′ = h + 1 their sign is (−1)^(z − h − 2) = (−1)^h. They are As–As if the lower terrace has even h and Ga–Ga if h is odd. The simulated growth gave 16 and 0 bonds of the two kinds in the first case, and 0 and 16 in the second. These statements depend on the step direction. For a step along [110] the same rule gives the same angle with the two kinds exchanged. For a step along [010] it gives a boundary at 45° with equal numbers of As–As and Ga–Ga bonds.

A raised terrace of width W between two opposite single steps loses H/√2 on each side over a height H. The boundaries meet when 2H/√2 = W, so

H = W/√2.

For W = 20 nm this gives 14.1 nm. In the simulation, a terrace for which the formula gives 20.0 layers closed after 19 or 18 layers, depending on the terrace type. These counts run to the lower atom of the last like-atom bond; its upper atom is one layer higher. Adding one atomic row to the terrace changes the closing height by two layers, so the formula holds to within a layer or two.

On a vicinal surface the steps all descend the same way. Under this rule their boundaries lean the same way, stay parallel and do not close. This is a property of the rule, which makes successive boundaries alternate between As–As and Ga–Ga. If growth favoured {111} boundaries all of one kind, those from successive steps would lean in opposite directions and meet in pairs. The rule therefore does not predict whether boundaries survive in a real film. Whatever the shape, the answer to (a) stays the same as long as each domain keeps the alternating sequence counted from the terrace on which it started. Where a boundary leans over a terrace, the film above the boundary follows the sequence of the neighbouring terrace.

**Solution of (c)**

The Si lattice parameter is 0.5431 nm, so a single step is 0.1358 nm high and a double step 0.2716 nm. A terrace has the width of the step height divided by the tangent of the miscut:

single steps, 0.1°: 0.1358 nm/tan 0.1° = 77.8 nm
double steps, 4.0°: 0.2716 nm/tan 4.0° = 3.88 nm

The first wafer has one antiphase boundary per 77.8 nm at the interface. The ideal second wafer has none, although its steps are much closer together. This comparison changes both the miscut and the step height. With the miscut held at 4.0°, single steps would be half as far apart as double steps, and there would be a boundary every 1.94 nm.

Now split a fraction q = 0.01 of the double steps. Each split step gives two single steps and hence two boundaries. The mean number per original double step is 2q = 0.0200, and the mean spacing is

3.88 nm/0.0200 = 194 nm.

The spacing is uneven, since the two boundaries of a split step lie only a narrow terrace apart.

Next, keep all double steps intact but let each terrace start with Ga with probability f = 0.01, independently of the others. A boundary appears where exactly one of two neighbours is wrong:

f(1 − f) + (1 − f)f = 2f(1 − f) = 0.0198 per step.

The mean spacing is 3.88 nm/0.0198 = 196 nm. Random sampling of a million double steps gave 0.0199 in both cases.

Faults of 1% thus leave the steep wafer with a mean boundary spacing only about 2.5 times that of the nearly flat one. This ratio counts boundaries only. On the steep wafer they come in pairs a few nanometres apart or less, and the minority domain covers of order 1% of the interface or less. On the nearly flat wafer with equal terraces it covers half. The benefit of double steps depends on how completely the steps are paired and how uniform the first layer is.

**The model beside a real wafer**

Miscuts of a few degrees towards [110], with a suitable anneal, are used in practice to favour double steps, so 4.0° is a realistic value. The miscut alone does not guarantee pairing, and the fault fraction of 1% is an assumption. At that fraction, imperfect pairing or an imperfect first layer, each acting alone, moves the ideal zero to one boundary per roughly 200 nm at the interface. How many of them reach the film surface depends on how the boundaries run.

The lattice misfit of about 4% relative to Si breaks the assumption of perfectly continued sites. With rough expansion coefficients of 6 × 10⁻⁶ and 3 × 10⁻⁶ K⁻¹ for GaAs and Si, heating by 600 K raises it by about 0.2 percentage points. A fully relaxed film needs a misfit dislocation about every 10 nm if each Burgers vector has length a/√2, lies in the interface and is perpendicular to the dislocation line. For dislocation lines along [110] or [1−10], a Burgers vector of type a/2<110> inclined to the interface relieves half as much misfit, so the spacing must be half as large. One parallel to the line relieves none. Perfect dislocations, with Burgers vectors of type a/2<110>, shift the film by vectors such as (2, 2, 0), which preserve the sublattices and create no antiphase boundary.

In a fully relaxed film the misfit also offsets the layers at a step, by about 0.0055 nm for a single step and 0.011 nm for a double one. These are about 4% and 8% of a GaAs layer spacing, so it remains clear which layers join. The offset would reach half a layer at a step bunch about 13 layers high, where counting layers no longer decides how the two parts join. A film still strained to the substrate is stretched along its height. Its offsets are roughly twice as large, which is still far below half a layer for single and double steps.

The numerical output below lists the values used here.

Table of computed values

```
Layers z=1..6 over lower terrace: As Ga As Ga As Ga
Same layers, upper side of single step: Si As Ga As Ga As
Same layers, upper side of double step: Si Si As Ga As Ga
Step of 1 layers: wrong bonds in pulse-grown film, two terrace types: 40, 36
Step of 2 layers: wrong bonds in pulse-grown film, two terrace types: 0, 0
Step of 3 layers: wrong bonds in pulse-grown film, two terrace types: 40, 36
Step of 4 layers: wrong bonds in pulse-grown film, two terrace types: 0, 0
Rough boundary, step of 1: wrong bonds 440 of 440 crossing bonds
Rough boundary, step of 2: wrong bonds 0 of 428 crossing bonds
Control, opposite first species: wrong bonds for steps of 1, 2 layers: 0 428
Translations (of 64 tried) that exchange Ga and As: 0
90-degree rotations plus translation that do so: 4
Si lattice parameter: 0.5431 nm
GaAs lattice parameter (rough): 0.565 nm
Si single-step height: 0.1358 nm
Si double-step height: 0.2716 nm
Miscut of wafer with single steps: 0.1 degrees
Its terrace width = APB spacing at the interface: 77.8 nm
Miscut of wafer with double steps: 4.0 degrees
Its terrace width (no APB): 3.88 nm
Wrong bonds on vertical (110) APB: 8.86 per nm^2
  sample count As-As, Ga-Ga: 16 16
Wrong bonds on {111} APB: 7.23 per nm^2
  terrace type 0, sample count As-As, Ga-Ga: 16 0
  terrace type 1, sample count As-As, Ga-Ga: 0 16
Inclination of pulse-grown APB to (001): 54.74 degrees
Closure in simulation: 19 and 18 layers; formula 20.0 layers
Raised terrace 20 nm wide closes at: 14.1 nm
Narrow terrace between like steps, As-As and Ga-Ga in layers 12-15: 4 4
Same width between opposite steps, wrong bonds there: 0
Assumed fault fraction: 0.01
APBs per double step, split steps: formula 0.0200, sampled 0.0199
  mean APB spacing: 194 nm
APBs per double step, wrong first species: formula 0.0198, sampled 0.0199
  mean APB spacing: 196 nm
Lattice misfit at room temperature: 4.03 percent
Rough expansion coefficients GaAs, Si: 6e-06, 3e-06 per K
Heating to growth temperature: 600 K
Lattice misfit when hot: 4.22 percent
Misfit-dislocation spacing, relaxed film: 9.9 nm
Height mismatch at single step: 0.0055 nm
Height mismatch at double step: 0.0109 nm
Step height for half-layer mismatch: 12.9 layers
```
